Why equilibrium density integrates faster above the real energy axis

An 8 nm well between two thin barriers holds 0.98661 electrons per spin and valley. A sum along the real energy axis, evenly spaced in the square root of the energy, finds this number to within 10⁻⁶ electrons with 13,862 Green functions. The same sum on a line above the axis does so with 31, plus one Green function for a residue. With the barriers removed, the axis uses 16 and the line still 31. The contour is therefore not faster by nature, and each singularity that limits the sums has to be weighed separately.

**The model and its density**

The channel is a chain of sites a = 0.25 nm apart, with effective mass m = 0.2 m₀, on-site energies 2t + V_j and hopping −t, where t = ħ²/(2ma²) = 3.048 eV. Two barriers of 0.3 eV, each 2 nm thick, enclose the well. Outside them V = 0 and the chain continues as two semi-infinite contacts. Both contacts have their band edge at zero energy, μ = 0.05 eV and T = 300 K, so kT = 0.02585 eV. Electrons are independent, the potential is prescribed and there is no scattering.

For real eigenstates ψ_m with energies E_m, the density and the Green function are

n_j = Σ_m f(E_m) ψ_m(j)²,  G_jj(z) = Σ_m ψ_m(j)²/(z − E_m).

Since Im 1/(E − E_m + i0) = −π δ(E − E_m), it follows that

n_j = −(1/π) ∫ dE f(E) Im G_jj(E + i0).

The contacts enter through a self-energy Σ. Removing the first site of a semi-infinite chain leaves the same chain, so Σ(z − 2t − Σ) = t². Put z = 2t − 2t cos ka and try Σ = −t e^{ika}. Then z − 2t − Σ = −t e^{−ika}, and the product is t², as required. The wave must decay into the contact, so Im k > 0.

Because z = 4t sin²(ka/2), the variable u = √z gives sin(ka/2) = u/(2√t). In u the self-energy has no branch point at the band edge. The upper half of the u plane holds the physical G: Re u > 0 gives Im z > 0 and Re u < 0 gives Im z < 0. Eliminating sites from both ends then gives every G_jj by a continued fraction.

**The integral in u**

Im G is half the jump across the axis divided by i, so the continuum part of the density is

n_j^c = (i/2π) ∫₀^∞ dE f(E) [G_jj(E + i0) − G_jj(E − i0)].

Set E = u² and dE = 2u du. In the second term replace u by −u, which turns it into the integral over negative u:

n_j^c = (i/2π) ∫_{−∞}^{∞} F_j(u) du,  F_j(u) = G_jj f(u²) 2u.

Now raise the line to u = s + iη. In energy it is the parabola z = s² − η² + 2iηs, which starts on the real axis at −η². The Fermi function removes the far ends, and the residue theorem gives

∫_axis F_j du − ∫_line F_j du = 2πi Σ (residues between them).

**The Fermi residues**

The denominator of f vanishes at z_n = μ + i(2n+1)πkT, where the exponential equals −1. Nearby, e^{(z−μ)/kT} + 1 ≈ −(z − z_n)/kT, so f ≈ −kT/(z − z_n). With u_n = √z_n, z − z_n ≈ 2u_n(u − u_n), and the factor 2u cancels. The residue of F_j is −kT G_jj(z_n).

The mirror pole at −u_n* has the complex conjugate residue, so each pair gives −2kT Re G_jj(z_n). The prefactor is (i/2π)(2πi) = −1. On the line, F_j(−u*) = −F_j(u)*, which folds the integral onto s > 0. Hence

n_j = −(1/π) ∫₀^∞ ds Im F_j(s + iη) + 2kT Re Σ_enclosed G_jj(z_n),

provided that the line starts below the whole spectrum. A bound state ψ_b at E_b < 0 then lies between the axis and the line, as a pole of F_j at u = i√|E_b| with residue f(E_b)ψ_b(j)². The prefactor −1 subtracts this term in n_j^c, and adding the bound state's own density to n_j^c cancels it. This identity is exact. Approximation enters through the step and through cutting the integral at 34kT above μ, where f is about e⁻³⁴.

With η = 0.2329 eV^½ one pole is enclosed. Summed over the well, in electrons:

line: 1.881082
residue: −0.894476
total: 0.986606

The negative sign can be traced. For the first pole,

Re G_jj(z₀) = Σ_m ψ_m(j)² (μ − E_m)/[(μ − E_m)² + (πkT)²].

States above μ count negatively, and here they outweigh those below. The residue is a correction to the line, not a population of its own. As a reference, diagonalizing a closed chain with 250 contact sites at each end and filling its states with f also gives 0.98661. The errors below are measured from the closed-chain value of each structure.

**What a nearby pole costs**

Take the midpoint rule with nodes (k + ½)h along the line, and measure u from the line. The function tan(πu/h) has a pole at each node with residue −h/π. The sum is therefore a contour integral around the nodes:

h Σ_k F(u_k) = (i/2) [∫_below − ∫_above] tan(πu/h) F du.

Both paths run from left to right. Above the line, with q = e^{2πiu/h},

tan(πu/h) = i[1 − 2q/(1 + q)].

Below it the conjugate form holds, with q′ = e^{−2πiu/h}. The leading terms give half of ∫F du from each path, so

sum − integral = −∫_above F q/(1+q) du − ∫_below F q′/(1+q′) du.

Both weights shrink away from the line. Push each path outward until it crosses a pole of F with residue R at distance d. The crossing leaves a term of size 2π|R| e^{−2πd/h} when h is small enough. With the prefactor 1/2π, the density error from one pole is |R| e^{−2πd/h}. The distance sets the rate and the residue sets the amplitude.

**The resonance, seen from the axis**

Continued below the real u axis, G has a pole at u_r = √(E_r − iΓ/2). A complex root search gives E_r = 0.02017 eV and a full width Γ = 0.106 meV. For small Γ,

d = −Im u_r ≈ Γ/(4√E_r) = 1.06×10⁻⁴/(4 × 0.142) = 1.87×10⁻⁴ eV^½.

Nearly all of the resonance's weight lies in the well, so its residue is close to f(E_r) = 0.760. With the mirror pole the error amplitude is about 1.52 electrons. The amplitudes extracted from the computed errors are 1.51 and 1.50.

An error of 10⁻⁶ requires 2πd/h = ln(1.52×10⁶) = 14.2, hence h = 8.2×10⁻⁵ eV^½. The range ends at √(μ + 34kT) = 0.964 eV^½, which gives about 11,700 nodes. The quoted counts come from trial numbers that grow by a fifth, so 13,862 agrees with this estimate. With 400 nodes the axis sum is still wrong by 0.59 electrons.

Changing the barrier thickness alone isolates the effect of the width:

1 nm: Γ = 1.228 meV; axis 1,077 nodes, line 31
2 nm: Γ = 0.106 meV; axis 13,862 nodes, line 31
3 nm: Γ = 0.009 meV; axis 148,343 nodes, line 31

The axis cost grows nearly as 1/Γ. This law belongs to even spacing. A grid escapes it only when refined around every narrow resonance that holds electrons, not just the lowest.

**The Fermi poles, seen from the line**

The line at η = 0.2329 lies at least that far from every singularity of G. Its nearest neighbours are the first two Matsubara poles, each at d = 0.0823 eV^½. Their combined amplitude is at most 2kT(|g(z₀)| + |g(z₁)|) = 2.58 electrons, where g is the sum of G_jj over the well. Then 2πd/h = ln(2.58×10⁶) = 14.8, so h = 0.035. The range is 0.992, which gives about 28 nodes, in accord with the 31 found. With 40 nodes the error is 2×10⁻¹⁰ electrons.

Changing the number of enclosed poles, with the line midway between its neighbouring levels, isolates the role of the residues:

0 poles: d = 0.0753; 31 nodes
1 pole: d = 0.0823; 31 nodes
2 poles: d = 0.0543; 46 nodes
3 poles: d = 0.0432; 56 nodes

At this μ the line is already fast with no pole enclosed. The residues let it rise further without changing the answer, but here they do not create the speed. Beyond the first pole this rule gets slower at this μ, because the heights Im √z_n crowd together.

For μ ≫ kT the low poles are evenly spaced, since √z_n ≈ √μ + i(2n+1)πkT/(2√μ). The best distance is then πkT/(2√μ) with a pole enclosed and half of that with none. Compared with Γ/(4√μ) for a resonance near μ, the gain is about 2πkT/Γ. For a resonance at E_r well below μ the axis distance is Γ/(4√E_r), so the gain is smaller by the factor √(E_r/μ). An occupied resonance therefore gives a large gain when (2πkT/Γ)√(E_r/μ) ≫ 1. It is not the only source of one: a pole of G close to the real u axis slows the axis sum whenever its residue, which carries the factor f, exceeds the tolerance. A narrow resonance far above μ, where f is negligible, does not slow it.

**The case without a narrow peak**

For V = 0 both self-energies equal −t e^{ika}, so G_jj = 1/(2it sin ka). Since sin ka = (u/√t)√(1 − u²/4t),

2u G_jj = 1/[i√t √(1 − u²/4t)].

The band edge has cancelled, and the next singularity of G is at |u| = 2√t = 3.49 eV^½. The axis is now limited by the first Matsubara pole, at height 0.2329 − 0.0823 = 0.1506. That is nearly twice the line's distance of 0.0823, which explains 16 nodes against 31.

What makes this case fast is that F_j has no pole close to the real u axis: G_jj itself has one at u = 0, but the factor 2u cancels it. V = 0 is not the only such case: a well without barriers whose floor, near −0.0294 eV, is tuned so that a state sits exactly at the band edge shows the same cancellation and also needs about 16 axis nodes. A small change of potential, however, can move the pole off u = 0, where the factor 2u no longer cancels it. Near the band edge the free G is about 1/(2iu√t) between any two sites of the device, so a weak potential puts a pole where Σ_j V_j/(2iu√t) = 1, at u ≈ −iΣ_j V_j/(2√t). Barriers of only 1 meV on the 16 barrier sites place it about 0.005 eV^½ below the axis. The axis then takes a few hundred nodes, although there is no narrow resonance, while the line is unaffected.

**The bound state**

Lowering the well floor to −0.04 eV, with all else fixed, binds a state at E_b = −0.0194 eV. In u it is a pole at i√|E_b|. The closed chain now gives 1.50975 electrons in the well, of which 0.92608 are in the bound state. The axis integral returns the other 0.58367.

A line starting at −0.0057 eV also returns 0.58367, because it passes under the pole. The line starting at −0.0543 eV, with its Fermi residue, returns 1.50975. A contour includes a bound state when it starts below it, and gives no warning when it does not.

**Where the simple shift fails**

Under bias the contacts have different Fermi functions f_S and f_D. On the real axis G − G† = G(Σ − Σ†)G†, where Σ now collects both contacts. The spectral function therefore splits into source and drain parts:

A = i(G − G†) = A_S + A_D,  A_S = GΓ_S G†,

where Γ_S is i(Σ − Σ†) for the source alone. The density is the diagonal of (1/2π)∫(f_S A_S + f_D A_D) dE, and

f_S A_S + f_D A_D = f_D A + (f_S − f_D) A_S.

The first term is an equilibrium density and can use the contour, provided the line still starts below the whole spectrum. A bias normally lowers the drain band edge, so u must then be counted from the lower edge, z = E_edge + u²; counted from the source edge, the line may start inside the drain band and miss states. The splitting holds only in the continuum: a bound state belongs to neither A_S nor A_D, a contour starting below it fills it with f_D, and without scattering the contacts do not fix its occupation. The second contains G†, whose continuation is G(−u) as long as both contacts have the same band edge. For u above the axis, −u lies below it, among the resonances.

The size of the danger shows already at equilibrium. Integrating A instead of G on the line η = 0.0753, which crosses no Fermi pole, gives −0.001 electrons in the well instead of 0.987. The shift crosses the poles of G(−u) at −u_r and u_r*. Together they remove about 0.75 electrons, and the higher resonances account for nearly all the rest of the 0.988 lost. A shift of the bias-window term would have to find and add every such pole, so the term is normally kept on the real axis.

**Beside a real transistor**

The parameters are in the rough regime of a gate-all-around silicon nanowire 3 nm wide. The two abrupt barriers are untypical: they were chosen to make a narrow resonance, and a transistor built for high current avoids them.

The neglect of scattering bears directly on the gain. A rough mobility of 200 cm²/Vs gives a width ħ/τ = ħe/(m × mobility) = 29 meV, about 270 times Γ. Put in place of Γ, it moves the lowest resonance to a distance of 0.048 eV^½ from the axis, against 0.082 for the line. Higher resonances of the same width lie closer, since d ≈ Γ/(4√E), so this is not a node count. It does indicate that most of the gain, about 400 once the coarse steps of the trial counts are allowed for, would disappear if all this scattering broadened the levels. But a mobility also counts elastic scattering, which can shift a confined level without broadening it much. How much of the gain survives depends on the inelastic part, which the mobility alone does not give.

Other omissions change the electron number. For a lateral mass of 0.9 m₀, parabolic bands and a square section, the next subband lies 139 meV higher and adds 0.016 electrons. A nonparabolicity of 0.5 per eV makes the mass about a quarter heavier and raises the number to about 1.1. It also narrows the subband gap to about 110 meV, so the next subband then adds several times more. In a wire along [100] the two remaining valleys, light across the wire and heavy (0.9 m₀) along it, lie about 162 meV higher for parabolic bands. With the same barriers they add about 0.018 electrons per spin and valley, and several times more with nonparabolicity. Halving the site spacing lowers the number 0.98661 by 0.3%. In the limit of a fine mesh it tends to 0.9825, 0.4% lower, and Γ falls from 0.106 to 0.103 meV, so the digits quoted above belong to the 0.25 nm lattice.

With two spins and four valleys the well holds 7.9 electrons. For a cylindrical gate over 1 nm of SiO₂ around a 1.5 nm radius, this needs a drop of 0.37 V across the oxide and an oxide field of 4.9 MV/cm at the wire surface, roughly half the breakdown field usually quoted for thick SiO₂. Counting the oxide alone, one electron shifts the potential energy by 47 meV, nearly 2kT, and the drop inside the silicon adds to this, so charge fluctuations lie outside this picture of independent electrons.
